**Erase window of a ferroelectric transistor with a depleted n-type film**

The program tests the local threshold window W = (P1 − Pm)/CF and its bound Qx/CF. P1 and Pm are the polarizations when electrons leave and at the deepest erase, CF is the linear ferroelectric capacitance, and Qx is the reversible positive charge available beyond the donors. It asserts that sweeps of 40,000 switching grains agree with the charge-balance formula for several back electrodes and for a limited hole supply. It also asserts that positive charge left trapped on the return sweep cancels its own benefit, and it compares the sheet model with a Poisson solution of the film. For a −3.5 V erase with a 100 nm silica back insulator, the sheet model gives a window of about 32 mV, with thresholds taken at zero electron density, against 1.95 V for full erasure. Going to −6 V without holes raises it only to 64 mV, because the added voltage falls almost entirely outside the ferroelectric. The contact-edge length is a sheet estimate, and the switching model has no time dependence.

## Numerical verification

```python
# Result under test: erasing an n-type ferroelectric transistor stalls when its
# film is depleted. Its local threshold window is W=(P1-Pm)/CF <= Qx/CF.
# P1, Pm: polarization at electron loss and at deepest erase; CF: linear
# ferroelectric capacitance; Qx: reversible positive charge beyond the donors.
# Units: V, nm, MV/cm, uC/cm2; capacitance in uC/(cm2 V).
# Positive displacement points from the gate to the semiconductor film.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, ndtri

EPS0 = sc.epsilon_0 * 1e10       # uC/cm2 per MV/cm
Q_UC = sc.e * 1e6                # uC per elementary charge
T = 300.0
KT = sc.k * T / sc.e
t_fe, t_film, t_back = 10.0, 10.0, 100.0
k_fe, k_film, k_back = 30.0, 10.0, 3.9
P_sat, E_coer, E_spread = 20.0, 1.0, 0.15
donors = 1e18                    # cm^-3
mass_e, mass_h = 0.34, 5.0       # units of electron mass
gap, small_gap = 3.1, 1.1        # eV
V_write, V_deep = 3.5, 6.0
lifetime = 1e-9                  # s
channel_length = 1000.0          # nm

eps_fe = k_fe * EPS0
C_fe = 10 * eps_fe / t_fe
C_back = 10 * k_back * EPS0 / t_back
C_thin = 10 * k_back * EPS0 / 10.0
C_contact = 10 * k_film * EPS0 / t_film
Q_donor = Q_UC * donors * t_film * 1e-7
C_carrier = 100 * sc.e**2 * mass_e * sc.m_e / (np.pi * sc.hbar**2)

# Explicit switching grains, each with its own symmetric coercive field.
N_GRAINS = 40000
grain_coer = E_coer + E_spread * ndtri((np.arange(N_GRAINS) + 0.5) / N_GRAINS)
assert grain_coer.min() > 0


def switch(field, state):
    return np.where(field >= grain_coer, 1.0,
                    np.where(field <= -grain_coer, -1.0, state))


def make_film(plate_C, hole_gap=np.inf, hole_limit=np.inf, fixed_charge=0.0):
    """Displacement at the film's gate side as a function of its potential."""
    def displacement(phi):
        electrons = C_carrier * max(phi, 0.0)
        holes = 0.0
        if np.isfinite(hole_gap):
            holes = min(C_carrier * max(-hole_gap - phi, 0.0), hole_limit)
        return plate_C * phi - Q_donor - fixed_charge + electrons - holes
    return displacement


def settle(V_gate, state, film):
    low, high = -10.0, 10.0
    for _ in range(36):
        field = 0.5 * (low + high)
        D_fe = eps_fe * field + P_sat * switch(field, state).mean()
        if D_fe > film(V_gate - field * t_fe / 10):
            high = field
        else:
            low = field
    field = 0.5 * (low + high)
    return field, V_gate - field * t_fe / 10, switch(field, state)


def crossing(V_on, V_off, state, film):
    for _ in range(20):
        middle = 0.5 * (V_on + V_off)
        if settle(middle, state, film)[1] > 0:
            V_on = middle
        else:
            V_off = middle
    return 0.5 * (V_on + V_off)


def sweep(V_erase, film, return_film=None):
    """Program, erase, and return; thresholds are found from grain history."""
    return_film = film if return_film is None else return_film
    state = np.ones(N_GRAINS)
    result = {}
    V_old = V_write
    _, phi_old, state = settle(V_old, state, film)
    for V in np.arange(V_write - 0.25, -V_erase - 0.01, -0.25):
        field, phi, new_state = settle(V, state, film)
        if phi_old > 0 and phi <= 0:
            result["down"] = crossing(V_old, V, state, film)
        if V == 0:
            result["n_program"] = C_carrier * max(phi, 0) / Q_UC
        V_old, phi_old, state = V, phi, new_state
    result.update(field=field, phi=phi, P=P_sat * state.mean())
    for V in np.arange(-V_erase + 0.25, V_write + 0.01, 0.25):
        _, phi, new_state = settle(V, state, return_film)
        if phi_old <= 0 and phi > 0:
            result["up"] = crossing(V, V_old, state, return_film)
        if V == 0:
            result["n_erase"] = C_carrier * max(phi, 0) / Q_UC
        V_old, phi_old, state = V, phi, new_state
    result["window"] = result["up"] - result["down"]
    return result


def falling_P(field):
    return P_sat * erf((field + E_coer) / (np.sqrt(2) * E_spread))


def rising_P(field):
    return P_sat * erf((field - E_coer) / (np.sqrt(2) * E_spread))


E_loss = brentq(lambda E: eps_fe * E + falling_P(E) + Q_donor, -3, 0)
E_full = brentq(lambda E: eps_fe * E + rising_P(E) + Q_donor, 0, 3)
W_full = (E_full - E_loss) * t_fe / 10
Q_full = C_fe * W_full


def predict(V_erase, plate_C, supply=0.0):
    def imbalance(E):
        phi = -V_erase - E * t_fe / 10
        return eps_fe * E + falling_P(E) + Q_donor + supply - plate_C * phi
    E_min = brentq(imbalance, -V_erase * 10 / t_fe, 0)
    phi_min = -V_erase - E_min * t_fe / 10
    window = (falling_P(E_loss) - falling_P(E_min)) / C_fe
    extra = supply - plate_C * phi_min
    return window, E_min, phi_min, extra


# Grain-by-grain sweeps against the charge-balance result.
TOL = 0.0015                    # V; allows a few finite-grain steps
isolated = sweep(V_write, make_film(0.0))
assert abs(isolated["window"]) < TOL
cases = {}
for name, capacitance in [("back", C_back), ("thin", C_thin),
                          ("contact", C_contact)]:
    actual = sweep(V_write, make_film(capacitance))
    expected = predict(V_write, capacitance)
    assert abs(actual["window"] - expected[0]) < TOL
    assert actual["window"] <= expected[3] / C_fe + TOL
    cases[name] = actual
base = cases["back"]
W_pred, E_min, phi_min, Q_extra = predict(V_write, C_back)
deep = sweep(V_deep, make_film(C_back))
assert abs(deep["window"] - predict(V_deep, C_back)[0]) < TOL
assert abs(deep["field"] - base["field"]) < 0.01
assert base["P"] > 0 and base["n_erase"] > 0

# Reversible hole supply changes the result only after enough band bending.
holes_small = sweep(V_write, make_film(C_back, small_gap))
holes_wide = sweep(V_write, make_film(C_back, gap))
holes_deep = sweep(V_deep, make_film(C_back, gap))
assert abs(holes_small["window"] - W_full) < 0.03
assert abs(holes_wide["window"] - base["window"]) < TOL
assert abs(holes_deep["window"] - W_full) < 0.03
assert holes_small["n_erase"] == 0

# A finite reversible supply, and the same charge trapped on the return.
Q_half = Q_full / 2
limited_film = make_film(C_back, small_gap, Q_half)
limited = sweep(V_write, limited_film)
assert abs(limited["window"] - predict(V_write, C_back, Q_half)[0]) < TOL
trapped = sweep(V_write, limited_film, make_film(C_back, fixed_charge=Q_half))
assert abs(trapped["window"] - (limited["window"] - Q_half / C_fe)) < TOL
enough = sweep(V_write, make_film(C_back, small_gap, Q_full))
assert 0.75 * W_full < enough["window"] < 1.01 * W_full

# Resolve the film with Poisson's equation, electrons and equilibrium holes.
# The sheet potential is imposed at the film's back. At fixed gate voltage it
# belongs at the front, so the hole density found here is over a thousand times
# higher than in the self-consistent film.
N_c = 2 * (mass_e * sc.m_e * sc.k * T / (2*np.pi*sc.hbar**2))**1.5 * 1e-6
N_v = 2 * (mass_h * sc.m_e * sc.k * T / (2*np.pi*sc.hbar**2))**1.5 * 1e-6
n_i = np.sqrt(N_c * N_v) * np.exp(-gap / (2 * KT))
eps_film_nm = k_film * EPS0 * 10


def poisson_film(phi_back):
    def equations(y, values):
        phi, slope, hole_sheet = values
        n = donors * np.exp(phi / KT)
        p = n_i**2 / donors * np.exp(-phi / KT)
        rho = Q_UC * 1e-7 * (donors - n + p)
        return [slope, -rho / eps_film_nm, p * 1e-7]
    start = [phi_back, C_back * phi_back / eps_film_nm, 0.0]
    answer = solve_ivp(equations, (0, t_film), start, method="Radau",
                       rtol=1e-8, atol=1e-10)
    assert answer.success
    return answer.y[:, -1]


for phi_test in (-0.5, phi_min):
    resolved = poisson_film(phi_test)
    D_resolved = eps_film_nm * resolved[1]
    assert abs(D_resolved - (C_back*phi_test - Q_donor)) < 1e-4
phi_front, _, hole_density = resolved
near_flat = poisson_film(-0.01)
assert abs(eps_film_nm*near_flat[1] - (C_back*-0.01 - Q_donor)) > 0.01
assert abs(phi_front) < gap

# Lateral sheet equation at a contact, compared with a square-loop estimate.
P_min = falling_P(E_min)
sheet = eps_film_nm * t_film


def sheet_curvature(u):
    phi = phi_min + u
    E = (-V_write - phi) * 10 / t_fe
    D_fe = eps_fe * E + falling_P(E)
    return -(Q_donor + D_fe - C_back * phi) / sheet


def edge_equations(x, values):
    u, slope, switched = values
    E = (-V_write - phi_min - u) * 10 / t_fe
    return [slope, sheet_curvature(u), P_min - falling_P(E)]


def reach_contact(x, values):
    return values[0] + phi_min


reach_contact.terminal = True
delta = 1e-4
growth = np.sqrt((sheet_curvature(delta)-sheet_curvature(-delta))/(2*delta))
edge = solve_ivp(edge_equations, (0, 100), [delta, growth*delta, 0],
                 events=reach_contact, rtol=1e-8, atol=1e-10, max_step=0.1)
assert edge.success and len(edge.t_events[0]) == 1
edge_numeric = edge.y[2, -1] / (P_sat + P_min)
edge_formula = np.sqrt(sheet/C_fe) * np.arccosh(
    1 + C_fe * abs(phi_min) / (P_sat + P_min))
assert abs(edge_numeric / edge_formula - 1) < 0.08
edge_field = 10 * edge.y[1, -1]


def generation_time(energy_gap):
    intrinsic = np.sqrt(N_c * N_v) * np.exp(-energy_gap / (2 * KT))
    rate = intrinsic * t_film * 1e-7 / (2 * lifetime)
    return Q_full / Q_UC / rate


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}")


print("INPUTS (rough typical values)")
print(f"ferroelectric, film, back thickness: {t_fe:g}, {t_film:g}, {t_back:g} nm")
print(f"relative permittivities, same order: {k_fe:g}, {k_film:g}, {k_back:g}")
print(f"saturation polarization: {P_sat:g} uC/cm2")
print(f"coercive field and spread: {E_coer:g}, {E_spread:g} MV/cm")
print(f"donors: {donors:.1e} cm^-3; temperature: {T:g} K")
print(f"electron, hole masses: {mass_e:g}, {mass_h:g} electron masses")
print(f"oxide gap, comparison gap: {gap:g}, {small_gap:g} eV")
print(f"write and deeper erase magnitudes: {V_write:g}, {V_deep:g} V")
print("CHARGE BALANCE")
show("ferroelectric linear capacitance", C_fe, "uC/(cm2 V)")
show("back capacitance", C_back, "uC/(cm2 V)", ".4f")
show("donor charge", Q_donor, "uC/cm2")
show("field when electrons leave", E_loss, "MV/cm")
show("polarization when electrons leave", falling_P(E_loss), "uC/cm2")
show("deepest ferroelectric field at -3.5 V", base["field"], "MV/cm")
show("deepest ferroelectric field at -6 V", deep["field"], "MV/cm")
show("film potential at -3.5 V", base["phi"], "V")
show("polarization at deepest erase", base["P"], "uC/cm2")
show("extra back-plate charge", Q_extra, "uC/cm2", ".4f")
show("window upper bound", 1000*Q_extra/C_fe, "mV", ".1f")
show("derived window", 1000*W_pred, "mV", ".1f")
print("SIMULATED WINDOWS (sheet model)")
show("no back plate", 1000*isolated["window"], "mV", ".1f")
show("100 nm back insulator", 1000*base["window"], "mV", ".1f")
show("same device, -6 V erase", 1000*deep["window"], "mV", ".1f")
show("10 nm back insulator", cases["thin"]["window"], "V")
show("contact plate on film", cases["contact"]["window"], "V")
show("reversible holes, 1.1 eV gap", holes_small["window"], "V")
show("equilibrium holes, 3.1 eV, -3.5 V", 1000*holes_wide["window"], "mV", ".1f")
show("equilibrium holes, 3.1 eV, -6 V", holes_deep["window"], "V")
show("full-window formula", W_full, "V")
show("charge scale for full window", Q_full, "uC/cm2")
show("window with that hole supply", enough["window"], "V")
show("window with half that hole supply", limited["window"], "V")
show("half supply trapped on return", 1000*trapped["window"], "mV", ".1f")
show("programmed electrons at 0 V", base["n_program"], "cm^-2", ".2e")
show("electrons at 0 V after erase", base["n_erase"], "cm^-2", ".2e")
print("NEGLECTED OR LIMITING EFFECTS")
show("programmed electron Fermi energy", base["n_program"]*Q_UC/C_carrier, "eV")
show("potential drop across film", phi_min-phi_front, "V")
show("hole density bound, sheet potential set at film back", hole_density, "cm^-2", ".2e")
show("assumed generation lifetime", lifetime, "s", ".1e")
show("hole supply time, 3.1 eV gap", generation_time(gap), "s", ".2e")
show("hole supply time, 1.1 eV gap", generation_time(small_gap), "s", ".2e")
show("back voltage for full charge", Q_full/C_back, "V", ".0f")
show("back field for full charge", Q_full/(k_back*EPS0), "MV/cm", ".1f")
show("edge length, numerical sheet", edge_numeric, "nm", ".2f")
show("edge length, formula", edge_formula, "nm", ".2f")
show("two edges in 1000 nm channel", 200*edge_numeric/channel_length, "%", ".2f")
show("lateral field at ideal contact", edge_field, "MV/cm", ".1f")
print("tests ok")
```

Printed output:

```
INPUTS (rough typical values)
ferroelectric, film, back thickness: 10, 10, 100 nm
relative permittivities, same order: 30, 10, 3.9
saturation polarization: 20 uC/cm2
coercive field and spread: 1, 0.15 MV/cm
donors: 1.0e+18 cm^-3; temperature: 300 K
electron, hole masses: 0.34, 5 electron masses
oxide gap, comparison gap: 3.1, 1.1 eV
write and deeper erase magnitudes: 3.5, 6 V
CHARGE BALANCE
ferroelectric linear capacitance: 2.656 uC/(cm2 V)
back capacitance: 0.0345 uC/(cm2 V)
donor charge: 0.160 uC/cm2
field when electrons leave: -0.977 MV/cm
polarization when electrons leave: 2.435 uC/cm2
deepest ferroelectric field at -3.5 V: -0.978 MV/cm
deepest ferroelectric field at -6 V: -0.979 MV/cm
film potential at -3.5 V: -2.522 V
polarization at deepest erase: 2.351 uC/cm2
extra back-plate charge: 0.0871 uC/cm2
window upper bound: 32.8 mV
derived window: 32.0 mV
SIMULATED WINDOWS (sheet model)
no back plate: 0.0 mV
100 nm back insulator: 31.6 mV
same device, -6 V erase: 63.6 mV
10 nm back insulator: 0.319 V
contact plate on film: 0.814 V
reversible holes, 1.1 eV gap: 1.949 V
equilibrium holes, 3.1 eV, -3.5 V: 31.6 mV
equilibrium holes, 3.1 eV, -6 V: 1.951 V
full-window formula: 1.951 V
charge scale for full window: 5.183 uC/cm2
window with that hole supply: 1.663 V
window with half that hole supply: 0.983 V
half supply trapped on return: 7.8 mV
programmed electrons at 0 V: 1.04e+14 cm^-2
electrons at 0 V after erase: 1.40e+13 cm^-2
NEGLECTED OR LIMITING EFFECTS
programmed electron Fermi energy: 0.733 eV
potential drop across film: 0.189 V
hole density bound, sheet potential set at film back: 4.05e+07 cm^-2
assumed generation lifetime: 1.0e-09 s
hole supply time, 3.1 eV gap: 1.89e+17 s
hole supply time, 1.1 eV gap: 3.01e+00 s
back voltage for full charge: 150 V
back field for full charge: 15.0 MV/cm
edge length, numerical sheet: 4.22 nm
edge length, formula: 4.37 nm
two edges in 1000 nm channel: 0.84 %
lateral field at ideal contact: 11.8 MV/cm
tests ok
```
